**Large-bias current through two coupled traps: numerical tests and a gate-film example**

For at most one electron, the program tests $J=2t^2G/(\Delta^2+w^2)$ with $w^2=G^2+2t^2G(2/\Gamma_R+1/\Gamma_L)$ and $G=\Gamma_R/2+\gamma$. Here $\Delta$ is the detuning, $t$ the coupling, $\Gamma_L$ the total filling rate, $\Gamma_R$ the emptying rate and $\gamma$ the pure dephasing rate. It asserts agreement with the steady state of the full Lindblad operator for 60 random parameter sets with one or two spin states; the largest relative error is $6.7\times10^{-16}$. A separate unitary evolution into a discretized drain gives a current 1.0028 times the formula, within the asserted 2 %. Further assertions compare the equations extended to double occupation with scattering theory at zero repulsion, and locate the best emptying rate, at resonance and without dephasing, at $\Gamma_R=2.828\,t$. For the Ga$_2$O$_3$ example the output gives a peak of 6.955 nA and a half width of $2.65\times10^{-4}$ eV. It also sizes neglected effects: among those estimated, stronger lattice relaxation changes the peak most, to $4.0\times10^{-5}$ nA for a Huang–Rhys factor of 10 with $\Gamma_R$ held fixed. Phonon emission during emptying would also lower $\Gamma_R$, by about a factor of twelve, which raises this peak to about $4.6\times10^{-4}$ nA.

## Numerical verification

```python
"""
Large-bias current through two coherently coupled traps, at most one electron.
Result under test (hbar = 1, particle current J, charge current e*J):
    J = 2 t^2 G / (D^2 + w^2),  w^2 = G^2 + 2 t^2 G (2/GR + 1/GL)
    G = GR/2 + gamma; for gamma = 0:
    J = t^2 GR / (D^2 + GR^2/4 + t^2 (2 + GR/GL))
D: detuning E_a - E_b;  t: coupling;  GL: total filling rate of trap a
(all spins);  GR: emptying rate of trap b;  gamma: pure dephasing rate.
The example is a thin Ga2O3 gate film with rough material values.
"""
import numpy as np
from scipy import constants as const
from scipy.integrate import quad, simpson
from scipy.linalg import expm, eigh
from scipy.optimize import minimize_scalar
from scipy.special import expit, iv
from scipy.stats import cauchy


def lorentz_width(t, GL, GR, gamma=0.0):
    G = GR / 2 + gamma
    return np.sqrt(G**2 + 2 * t**2 * G * (2 / GR + 1 / GL))


def lorentz_current(D, t, GL, GR, gamma=0.0):
    G = GR / 2 + gamma
    return 2 * t**2 * G / (D**2 + lorentz_width(t, GL, GR, gamma)**2)


def lindblad_steady(D, t, GL, GR, gamma=0.0, spins=1):
    """Steady state from the full Lindblad operator; returns J, p0, pa, pb."""
    n = 1 + 2 * spins
    H = np.zeros((n, n), complex)
    Z = np.zeros((n, n), complex)
    jumps = []
    for s in range(spins):
        a, b = 1 + 2 * s, 2 + 2 * s
        H[a, a], H[b, b] = D / 2, -D / 2
        H[a, b] = H[b, a] = t
        Z[a, a], Z[b, b] = 1, -1
        fill = np.zeros((n, n), complex)
        fill[a, 0] = np.sqrt(GL / spins)
        empty = np.zeros((n, n), complex)
        empty[0, b] = np.sqrt(GR)
        jumps += [fill, empty]
    jumps.append(np.sqrt(gamma / 2) * Z)
    one = np.eye(n)
    L = -1j * (np.kron(H, one) - np.kron(one, H.T))
    for A in jumps:
        AA = A.conj().T @ A
        L += np.kron(A, A.conj())
        L -= 0.5 * (np.kron(AA, one) + np.kron(one, AA.T))
    L[0] = one.reshape(-1)          # normalization replaces one equation
    rhs = np.zeros(n * n, complex)
    rhs[0] = 1
    p = np.diag(np.linalg.solve(L, rhs).reshape(n, n)).real
    pa, pb = p[1::2].sum(), p[2::2].sum()
    return GR * pb, p[0], pa, pb


def extended_current(D, t, GL, GR, f1, f2, spins):
    """Adds return to the source and the state with both traps filled.
    f1, f2: source occupation at the level of a with b empty or filled."""
    g = GL / spins
    G = (GR + g * (1 - f1) + GL * f2) / 2
    # unknowns: p_empty, p_a, p_b, p_both, Re rho_ab, Im rho_ab
    M = np.array([
        [1, 1, 1, 1, 0, 0],
        [GL * f1, -g * (1 - f1), 0, GR, 0, -2 * t],
        [0, 0, -GR - GL * f2, g * (1 - f2), 0, 2 * t],
        [0, 0, GL * f2, -GR - g * (1 - f2), 0, 0],
        [0, 0, 0, 0, -G, D],
        [0, t, -t, 0, -D, -G]], float)
    x = np.linalg.solve(M, np.array([1.0, 0, 0, 0, 0, 0]))
    return GR * (x[2] + x[3])


# ---- formula against the Lindblad operator, one and two spins ----
rng = np.random.default_rng(4)
worst = 0.0
for trial in range(60):
    t, GL, GR = 10 ** rng.uniform(-1, 1, 3)
    gamma = rng.choice([0.0, 0.3, 2.0])
    D = rng.uniform(-5, 5)
    J = lindblad_steady(D, t, GL, GR, gamma, 1 + trial % 2)[0]
    worst = max(worst, abs(J / lorentz_current(D, t, GL, GR, gamma) - 1))
assert worst < 1e-8

# ---- dwell time from unitary evolution into a discretized drain ----
t, D, GR = 0.5, 0.7, 1.0
band = np.linspace(-60, 60, 1201)
H = np.diag(np.concatenate(([D / 2, -D / 2], band)))
H[0, 1] = H[1, 0] = t
H[1, 2:] = H[2:, 1] = np.sqrt(GR * (band[1] - band[0]) / (2 * np.pi))
energy, vec = eigh(H)
times = np.linspace(0, 40, 2001)
phase = np.exp(-1j * np.outer(times, energy))
amp_a = phase @ (vec[0] * vec[0])
amp_b = phase @ (vec[1] * vec[0])
dwell = simpson(abs(amp_a)**2 + abs(amp_b)**2, x=times)
GL = 0.8
J_cycle = 1 / (1 / GL + dwell)
J_formula = lorentz_current(D, t, GL, GR)
# tolerance: finite band width and finite level spacing
assert abs(J_cycle / J_formula - 1) < 0.02


# ---- extended equations against scattering theory without repulsion ----
def transmission(E, D, t, GL, GR):
    det = (E - D / 2 + 0.5j * GL) * (E + D / 2 + 0.5j * GR) - t**2
    return GL * GR * t**2 / abs(det)**2


for D, t, GL, GR in [(0.0, 1.0, 0.5, 2.0), (1.3, 0.6, 1.1, 0.7)]:
    J_scatter = quad(transmission, -np.inf, np.inf, args=(D, t, GL, GR),
                     limit=400)[0] / (2 * np.pi)
    J_free = extended_current(D, t, GL, GR, 1, 1, 1)
    assert abs(J_free / J_scatter - 1) < 1e-5
    # exclusion must matter, and its limit must return the formula
    J_excl = extended_current(D, t, GL, GR, 1, 0, 1)
    assert abs(J_excl / J_free - 1) > 0.02
    assert abs(J_excl / lorentz_current(D, t, GL, GR) - 1) < 1e-10

# ---- best emptying rate at resonance, and strong-coupling limit ----
best = minimize_scalar(lambda x: -lindblad_steady(0, 1.0, 0.7, x)[0],
                       bounds=(0.2, 15), method="bounded",
                       options={"xatol": 1e-7})
assert abs(best.x / (2 * np.sqrt(2)) - 1) < 1e-3
J_strong = lindblad_steady(0.5, 1e3, 0.7, 1.2)[0]
assert abs(J_strong * (2 / 1.2 + 1 / 0.7) - 1) < 1e-4

# ---- worked example: energies in eV, lengths in nm ----
e, hbar, kB = const.e, const.hbar, const.k / const.e
t, GL, GR = 1e-4, 5e-5, 2e-4
amp = e * e / hbar                      # ampere per eV of particle current
film, xa, xb, slope = 5.4, 1.2, 3.6, 0.1    # slope in V/nm
r = xb - xa
volt = slope * film
barrier, mass, eps_r = 1.2, 0.3, 10.0
below = 0.010                           # level a below source Fermi level
T_cold, T_room = 4.0, 300.0
w = lorentz_width(t, GL, GR)
J0, p0, pa, pb = lindblad_steady(0, t, GL, GR, spins=2)
J_half = lindblad_steady(w, t, GL, GR, spins=2)[0]
assert abs(J_half / J0 - 0.5) < 1e-8
D_far = 1e-3
J_far = lindblad_steady(D_far, t, GL, GR, spins=2)[0]

# repulsion between the traps, screened by both metal electrodes
coul = e / (4 * np.pi * const.epsilon_0 * eps_r) * 1e9      # eV nm
k = np.arange(-20000, 20001)
U = coul * np.sum(1 / abs(r + 2 * k * film)
                  - 1 / abs(xa + xb + 2 * k * film))
U_check = coul * quad(lambda q: 2 * np.sinh(q * xa)
                      * np.sinh(q * (film - xb)) / np.sinh(q * film),
                      1e-9, 30, limit=400)[0]
assert abs(U / U_check - 1) < 1e-4
above = U - below
assert above > 0


# tunnelling decay through the tilted barrier (semiclassical)
def action(x1, x2, E=0.0):
    pref = np.sqrt(2 * mass * const.m_e * e) / hbar * 1e-9
    return pref * quad(lambda x: np.sqrt(max(barrier - slope * x - E, 0)),
                       x1, x2)[0]


S, phonon = 3.0, 0.05                   # Huang-Rhys factor, phonon energy
dress = np.exp(-S)
scale = 1.0                             # attempt energy in eV, rough
GL_est = 2 * scale * np.exp(-2 * action(0, xa)) * dress
t_est = scale * np.exp(-action(xa, xb)) * dress
GR_est = scale * np.exp(-2 * action(xb, film))

# lattice overlap from displaced oscillator states
nf = 100
lower = np.diag(np.sqrt(np.arange(1, nf)), 1)
shift = expm(np.sqrt(2 * S) * (lower.T - lower))
assert abs(shift[0, 0] / dress - 1) < 1e-8
boltz = np.exp(-phonon / (kB * T_room))
levels = np.arange(30)
weight0 = np.sum((1 - boltz) * boltz**levels * np.diag(shift)[:30]**2)
nb = boltz / (1 - boltz)
bessel0 = np.exp(-2 * S * (2 * nb + 1)) * iv(0, 4 * S * np.sqrt(nb * (nb + 1)))
assert abs(weight0 / bessel0 - 1) < 1e-6
# zero-energy phonon weight spread over one phonon energy
hop_room = 2 * np.pi * (t / dress)**2 * weight0 / phonon
W0 = 4 * t**2 / GR


# source smearing and double occupation
def thermal(T):
    f1, f2 = expit(below / (kB * T)), expit(-above / (kB * T))
    return extended_current(0, t, GL, GR, f1, f2, 2)


J_cold, J_room = thermal(T_cold), thermal(T_room)
half = (GL + GR) / 2
J_broad = extended_current(0, t, GL, GR, cauchy.cdf(below, scale=half),
                           cauchy.cdf(-above, scale=half), 2)
assert abs(J_cold / J0 - 1) < 0.01 and abs(J_broad / J0 - 1) < 0.05

# one-acoustic-phonon hopping downhill at detuning D_far
defpot, density, sound = 7.0, 5900.0, 6500.0     # eV, kg/m^3, m/s
split, states = np.linalg.eigh([[D_far / 2, t], [t, -D_far / 2]])
gap = split[1] - split[0]
q = gap * e / (hbar * sound)


def element2(c):
    op = np.diag([1, np.exp(1j * q * r * 1e-9 * c)])
    return abs(states[:, 0] @ op @ states[:, 1])**2


angle_mean = quad(element2, -1, 1)[0] / 2
spectral = (defpot * e)**2 * q**3 / (4 * np.pi**2 * density * sound**2) / e
n_ac = 1 / np.expm1(gap / (kB * T_cold))
W_ac = 2 * np.pi * spectral * angle_mean * (n_ac + 1)
W_far = t**2 * GR / (D_far**2 + GR**2 / 4)
assert W_ac / W_far < 0.1

# dephasing and stronger lattice relaxation
gamma = 1e-4
J_deph = lindblad_steady(0, t, GL, GR, gamma, 2)[0]
w_deph = lorentz_width(t, GL, GR, gamma)
S_big = 10.0
cut = np.exp(-(S_big - S))
J_big = lindblad_steady(0, t * cut, GL * cut, GR, spins=2)[0]

# direct tunnelling through the film, area of one trap pair
area = 100.0                            # nm^2
grid = np.linspace(-1.5, 0, 301)
flux = [np.exp(-2 * action(0, film, E)) * min(-E, volt) for E in grid]
I_direct = (e * const.m_e / (2 * np.pi**2 * hbar**3)
            * simpson(flux, x=grid) * e**2 * area * 1e-18)
assert I_direct < 1e-3 * J0 * amp

print("TESTS")
print(f"largest relative error, formula vs Lindblad: {worst:.1e}")
print(f"dwell time, discretized drain (1/GR): {dwell:.3f}")
print(f"J from that cycle / formula: {J_cycle / J_formula:.4f}")
print(f"best GR/t at resonance: {best.x:.4f}")
print("EXAMPLE INPUTS")
print(f"t, GL, GR: {t:.1e}, {GL:.1e}, {GR:.1e} eV")
print(f"film, trap a, trap b: {film}, {xa}, {xb} nm")
print(f"field: {slope * 10:.1f} MV/cm; film voltage: {volt:.2f} V")
print(f"barrier: {barrier} eV; mass: {mass} m_e; permittivity: {eps_r}")
print(f"level a below source Fermi level: {below:.3f} eV")
print(f"temperature: {T_cold:.0f} K; kT: {kB * T_cold:.2e} eV")
print(f"Huang-Rhys factor: {S:.0f}; phonon: {phonon} eV")
print(f"deformation potential: {defpot} eV")
print(f"density: {density:.0f} kg/m^3; sound: {sound:.0f} m/s")
print("RESULTS")
print(f"peak J: {J0:.4e} eV; peak current: {J0 * amp * 1e9:.3f} nA")
print(f"half width in detuning: {w:.4e} eV")
print(f"half width in film voltage: {w * film / r * 1e3:.3f} mV")
print(f"resonant p_empty, p_a, p_b: {p0:.4f}, {pa:.4f}, {pb:.4f}")
print(f"current at detuning {D_far:.0e} eV: {J_far * amp * 1e9:.4f} nA")
print(f"resonant transfer rate W: {W0:.2e} eV")
print("ORDER OF THE RATES (attempt energy 1 eV)")
print(f"estimated GL: {GL_est:.1e} eV")
print(f"estimated t: {t_est:.1e} eV")
print(f"estimated GR: {GR_est:.1e} eV")
print(f"lattice factor exp(-S): {dress:.4f}")
print("NEGLECTED EFFECTS")
print(f"inter-trap repulsion with images: {U:.4f} eV")
print(f"second-electron level above Fermi level: {above:.4f} eV")
print(f"thermal change of peak at 4 K: {100 * (J_cold / J0 - 1):.1e} %")
print(f"crude arctangent source occupation, change: {100 * (J_broad / J0 - 1):.2f} %")
print(f"acoustic/elastic rate at 1e-3 eV: {100 * W_ac / W_far:.1f} %")
print(f"dephasing rate tried: {gamma:.1e} eV")
print(f"  peak: {J_deph * amp * 1e9:.3f} nA; half width: {w_deph:.2e} eV")
print(f"direct tunnelling per {area:.0f} nm^2: {I_direct * 1e9:.1e} nA")
print(f"peak if Huang-Rhys factor is 10, GR fixed: {J_big * amp * 1e9:.1e} nA")
print(f"300 K, source smearing only: {100 * (J_room / J0 - 1):.1f} %")
print(f"300 K phonon-assisted rate at D=0: {hop_room:.1e} eV")
print("checks complete")
```

Output:

```
TESTS
largest relative error, formula vs Lindblad: 6.7e-16
dwell time, discretized drain (1/GR): 4.943
J from that cycle / formula: 1.0028
best GR/t at resonance: 2.8284
EXAMPLE INPUTS
t, GL, GR: 1.0e-04, 5.0e-05, 2.0e-04 eV
film, trap a, trap b: 5.4, 1.2, 3.6 nm
field: 1.0 MV/cm; film voltage: 0.54 V
barrier: 1.2 eV; mass: 0.3 m_e; permittivity: 10.0
level a below source Fermi level: 0.010 eV
temperature: 4 K; kT: 3.45e-04 eV
Huang-Rhys factor: 3; phonon: 0.05 eV
deformation potential: 7.0 eV
density: 5900 kg/m^3; sound: 6500 m/s
RESULTS
peak J: 2.8571e-05 eV; peak current: 6.955 nA
half width in detuning: 2.6458e-04 eV
half width in film voltage: 0.595 mV
resonant p_empty, p_a, p_b: 0.5714, 0.2857, 0.1429
current at detuning 1e-03 eV: 0.4550 nA
resonant transfer rate W: 2.00e-04 eV
ORDER OF THE RATES (attempt energy 1 eV)
estimated GL: 7.5e-05 eV
estimated t: 6.8e-05 eV
estimated GR: 1.6e-04 eV
lattice factor exp(-S): 0.0498
NEGLECTED EFFECTS
inter-trap repulsion with images: 0.0240 eV
second-electron level above Fermi level: 0.0140 eV
thermal change of peak at 4 K: -1.8e-11 %
crude arctangent source occupation, change: -0.26 %
acoustic/elastic rate at 1e-3 eV: 3.7 %
dephasing rate tried: 1.0e-04 eV
  peak: 6.085 nA; half width: 4.00e-04 eV
direct tunnelling per 100 nm^2: 1.6e-08 nA
peak if Huang-Rhys factor is 10, GR fixed: 4.0e-05 nA
300 K, source smearing only: -29.7 %
300 K phonon-assisted rate at D=0: 6.1e-06 eV
checks complete
```
